# Why weak-coupling FHIP mobility falls below the Boltzmann value

Take an electron with rough GaAs-like parameters at 77 K, scattered by polar optical phonons alone. The linear Boltzmann equation gives it a mobility of \(8.9\times10^5\) cm²/Vs (89 m²/Vs). The weak-coupling formula of Feynman, Hellwarth, Iddings and Platzman (FHIP) gives \(1.9\times10^5\) cm²/Vs (19 m²/Vs), a factor 0.21 lower, although both treatments are of lowest order in the coupling. In the FHIP value, 93 % of the drag comes from the 1.3 % of electrons whose energy exceeds one phonon quantum. These notes weigh that drag and ask when it is real.

## Model and conventions

One electron of parabolic mass \(m\) couples to dispersionless phonons of frequency \(\omega\). I set \(\hbar=m=\omega=1\), so mobility is in units of \(e/(m\omega)\), and write

\[
\beta=\frac{\hbar\omega}{kT},\qquad N=\frac1{e^\beta-1},\qquad |V_q|^2=\frac{2\sqrt2\,\pi\alpha}{q^2}\ \text{(unit volume)}.
\]

The last expression is the Fröhlich coupling, with

\[
\alpha=\frac{e^2}{4\pi\epsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega}}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).
\]

For a field varying as \(e^{-i\nu t}\), the impedance is \(Z(\nu)=1/\mu(\nu)=-i\nu+M(\nu)\). The first term is inertia, and \(\mathrm{Re}\,M\) is the resistance.

## Contribution 1: drag at fixed frequency, weak coupling first

FHIP expand the impedance to first order about a quadratic trial action with parameters \(v,w\). In Feynman's variational energy, a difference \(v-w\) costs an amount quadratic in \(v-w\) and gains one proportional to \(\alpha(v-w)\). Hence \(v-w=O(\alpha)\), and the trial electron becomes free as \(\alpha\to0\). What remains is the coefficient of \(\alpha\) in \(Z(\nu)\) at fixed \(\nu\). It is unique, so it may be found by the golden rule.

At zeroth order the field gives every electron the same displacement \(\boldsymbol\xi_0\cos\nu t\), whatever its thermal velocity. In the frame that shares this motion, \(e^{i\mathbf q\cdot\mathbf r}\) becomes \(e^{i\mathbf q\cdot\mathbf r}(1+i\mathbf q\cdot\boldsymbol\xi_0\cos\nu t)\). Each frequency component \(e^{\mp i\nu t}\) has the extra amplitude \(i\mathbf q\cdot\boldsymbol\xi_0/2\). Let \(S(q,E)\) be the thermal probability density that a momentum transfer \(\mathbf q\) changes the electron energy by \(E\). Absorption of a field quantum occurs at the rate

\[
R=2\pi\sum_q|V_q|^2\frac{q^2\xi_0^2}{12}\left[N S(q,1+\nu)+(N+1)S(q,\nu-1)\right],
\]

where \((\mathbf q\cdot\boldsymbol\xi_0)^2\) was averaged to \(q^2\xi_0^2/3\). Emission of a field quantum is slower by \(e^{-\beta\nu}\). The absorbed power \(\nu(1-e^{-\beta\nu})R\) must equal the friction loss \(\tfrac12\nu^2\xi_0^2\,\mathrm{Re}\,M\), so

\[
\mathrm{Re}\,M=\frac{1-e^{-\beta\nu}}{6\nu}\,2\pi\sum_q|V_q|^2q^2\left[N S(q,1+\nu)+(N+1)S(q,\nu-1)\right].\tag{1}
\]

The energy change is \(\mathbf p\cdot\mathbf q+q^2/2\), and the component of \(\mathbf p\) along \(\mathbf q\) is Gaussian with variance \(1/\beta\). Therefore

\[
S(q,E)=\sqrt{\frac{\beta}{2\pi q^2}}\;\exp\left[-\frac{\beta(E-q^2/2)^2}{2q^2}\right].
\]

Now let \(\nu\to0\). The prefactor of (1) tends to \(\beta/6\). From the exponent, \(S(q,1)=e^\beta S(q,-1)\), and \(Ne^\beta=N+1\), so phonon absorption and emission contribute equally. With \(\sum_q\to\int q^2dq/(2\pi^2)\),

\[
M_F=\frac{2\sqrt2}{3}\alpha\beta N\sqrt{\frac{\beta}{2\pi}}\;e^{\beta/2}\int_0^\infty q\,e^{-\frac\beta2(1/q^2+q^2/4)}dq .
\]

Setting \(x=q^2/2\) turns the integral into \(\int_0^\infty e^{-\frac\beta4(x+1/x)}dx=2K_1(\beta/2)\), with \(K_1\) a modified Bessel function. Hence

\[
M_F=\frac{4\alpha\beta^{3/2}}{3\sqrt\pi}N e^{\beta/2}K_1(\beta/2)
\simeq\frac43\alpha\beta N\left(1+\frac{3}{4\beta}\right),\tag{2}
\]

where the second form uses \(K_1(z)\simeq\sqrt{\pi/2z}\,e^{-z}(1+3/8z)\) for low temperature.

## Contribution 2: the steady state, zero frequency first

At weak coupling and for \(\nu\ll kT/\hbar\), successive collisions do not interfere, and the distribution obeys a Boltzmann equation. Write it as \(f=f_0(1+\beta\,\mathbf E\cdot\boldsymbol\Phi)\), with \(f_0\) the thermal distribution and the charge absorbed in \(\mathbf E\). Phonons of a single frequency leave the energy modulo \(\hbar\omega\) unchanged, so they cannot by themselves keep \(f_0\) thermal in a steady field. I assume a further energy exchange that does so but is too weak to affect the drift directly. Since \(\partial f_0/\partial\mathbf p=-\beta\mathbf p f_0\), the linear equation is

\[
(s+C)\boldsymbol\Phi=\mathbf p,\quad s=-i\nu,\qquad
(C\boldsymbol\Phi)(\mathbf p)=\sum_{p'}W_{p\to p'}\left[\boldsymbol\Phi(\mathbf p)-\boldsymbol\Phi(\mathbf p')\right].
\]

The drift per unit field is \((\beta/3)\langle\mathbf p\cdot\boldsymbol\Phi\rangle\). Because \(\langle p^2\rangle=3/\beta\), this is \(\mu=\langle p,\Phi\rangle/\langle p,p\rangle\), with thermal averages as inner products.

By isotropy \(\boldsymbol\Phi=\hat{\mathbf p}\,\phi(\varepsilon)\). Consider a slow electron, \(\varepsilon=p^2/2\ll1\), that absorbs a phonon and reaches \(p'=\sqrt{2(1+\varepsilon)}\). Its absorption rate is

\[
\Gamma_a=\sqrt2\,\alpha Np'\int_{-1}^1\frac{dc}{p^2+p'^2-2pp'c}=\frac{2\sqrt2\,\alpha N}{p}\,\mathrm{artanh}\frac p{p'} .
\]

Expanding in \(r=p/p'\), with \(r^2\simeq\varepsilon\), gives

\[
\Gamma_a\simeq\frac{2\sqrt2\,\alpha N}{p'}\left(1+\frac{r^2}3\right)\simeq2\alpha N\left(1-\frac\varepsilon2+\frac\varepsilon3\right)=2\alpha N\left(1-\frac\varepsilon6\right).
\]

The angular weight is proportional to \(1+2rc\) for small \(r\), so the mean cosine between old and new directions is \(2r/3\). The same value holds for the reverse step, emission at rate \(\Gamma_e\). Neglecting a second absorption, which is smaller by \(N\), the steady-state equations for \(\phi_0=\phi(\varepsilon)\) and \(\phi_1=\phi(1+\varepsilon)\) are

\[
\Gamma_a\left(\phi_0-\tfrac{2r}3\phi_1\right)=p,\qquad \Gamma_e\left(\phi_1-\tfrac{2r}3\phi_0\right)=p' .
\]

Here \(\phi_0\sim1/(\alpha N)\) is exponentially larger than \(p'/\Gamma_e\), which can be dropped. Then \(\phi_1=(2r/3)\phi_0\), and

\[
\phi_0=\frac{p}{\Gamma_a(1-4r^2/9)}\simeq\frac{p}{2\alpha N}\left(1+\frac\varepsilon6+\frac{4\varepsilon}9\right)=\frac p{2\alpha N}\left(1+\frac{11}{18}\varepsilon\right).
\]

The mobility average has weight \(\varepsilon^{3/2}e^{-\beta\varepsilon}\), for which \(\langle\varepsilon\rangle=5/(2\beta)\). Thus

\[
\mu_B=\frac1{M_B}\simeq\frac1{2\alpha N}\left(1+\frac{55}{36\beta}\right).\tag{3}
\]

The steady-state resistance is essentially the rate at which slow electrons absorb phonons. The emission rate has dropped out.

## The ratio and its accuracy

Dividing the resistance \(M_B\) from (3) by \(M_F\) from (2), and using \(3/4+55/36=41/18\),

\[
\frac{\mu_F}{\mu_B}=\frac{M_B}{M_F}\simeq\frac{3}{2\beta}\left(1-\frac{41}{18\beta}\right),\qquad \frac3{2\beta}=\frac{3kT}{2\hbar\omega}.\tag{4}
\]

The simple factor \(3kT/(2\hbar\omega)\) is the first term of a low-temperature series with a large second term. Collisions connect only energies \(\varepsilon,\varepsilon+1,\varepsilon+2,\dots\), so for each \(\varepsilon\) the Boltzmann equation is a small tridiagonal system. Solving it numerically and averaging over \(\varepsilon\) gives the second column below.

| \(\beta\) | \(\mu_F/\mu_B\) | \(3/(2\beta)\) | two terms |
|---|---|---|---|
| 5 | 0.227 | 0.300 | 0.163 |
| 10 | 0.123 | 0.150 | 0.116 |
| 20 | 0.0674 | 0.0750 | 0.0665 |
| 80 | 0.0182 | 0.0188 | 0.0182 |

At \(\beta=10\) the simple factor is still 22 % above the full ratio.

## Weighing the drag

If every electron has the same drift, \(\boldsymbol\Phi\propto\mathbf p\), the resistance is \(\langle C\rangle=\langle p,Cp\rangle/\langle p,p\rangle\). Detailed balance lets us average each collision with its reverse, which replaces \(\mathbf p\cdot(\mathbf p-\mathbf p')\) by \(q^2/2\). The result is \((\beta/6)\) times the sum in (1) at \(\nu=0\), so \(M_F=\langle C\rangle\). The FHIP value is the drag on a distribution held at a common drift. It has two parts.

**Slow electrons.** After absorption the mean momentum is \(p'(2r/3)\hat{\mathbf p}=\tfrac23\mathbf p\), so a third of the momentum is lost. With \(\langle p^2\rangle=3/\beta\), the drag is

\[
\frac\beta3\cdot2\alpha N\cdot\frac13\cdot\frac3\beta=2\alpha N\cdot\frac13 .
\]

**Electrons above the phonon energy.** Their number is exponentially small, but their emission rate is not reduced by \(N\). In equilibrium, emissions are as frequent as absorptions. An emission from \(p'\) to \(p\) loses \(p'^2-\tfrac23p^2=2+\tfrac23\varepsilon\) in the product of momentum and momentum change. Weighting with the absorption rate \(2\alpha N(1-\varepsilon/6)\), and using \(\langle\varepsilon\rangle=3/(2\beta)\) for all electrons, gives

\[
\frac\beta3\cdot2\alpha N\left\langle2+\frac\varepsilon3\right\rangle=2\alpha N\left(\frac{2\beta}3+\frac16\right).
\]

The two parts add to \(2\alpha N(2\beta/3+1/2)\), which is (2). The factor \(2\beta/3\) thus comes from rare electrons, each carrying a large \(p'^2\simeq2\) compared with the thermal \(3/\beta\).

In the steady state these electrons do not share the common drift, because they emit long before the field can restore it. From \(\phi_1=(2r/3)\phi_0\),

\[
\frac{\phi_1/p'}{\phi_0/p}=\frac{2r^2}3\simeq\frac{2\varepsilon}3 ,
\]

so their drift per unit momentum is smaller than the common one by a factor of order \(kT/\hbar\omega\).

To see whether this alone accounts for the discrepancy, remove their drift and change nothing else. The operator \(C\) is self-adjoint and positive, so the Cauchy–Schwarz inequality applied to \(C^{-1/2}p\) and \(C^{1/2}\phi\) gives, for any trial \(\phi\),

\[
M_B=\frac{\langle p,p\rangle}{\langle p,C^{-1}p\rangle}\le\frac{\langle p,p\rangle\langle\phi,C\phi\rangle}{\langle p,\phi\rangle^2}.\tag{5}
\]

The choice \(\phi=p\) gives \(M_B\le M_F\), so within this model the FHIP mobility cannot exceed the Boltzmann one. The choice \(\phi=p\) below the phonon energy and zero above it leaves the mean of \(\Gamma_a\), namely \(2\alpha N[1-5/(12\beta)]\). By (3) this exceeds \(M_B\) by the fraction \(10/(9\beta)\). At \(\beta=160\), numerical evaluation gives 1.007 times the dc resistance for this trial, against 108 times for the common drift.

## Why the limits do not commute

Every collision rate is proportional to \(\alpha\), so \(C=\alpha c\), and \(M\) has the form \(\alpha F(\nu/\alpha)\). Letting \(\alpha\to0\) at fixed \(\nu\) probes \(F\) at infinity. Letting \(\nu\to0\) first probes \(F(0)\). To see how an expansion in \(\alpha\) hides this, write \(c_n=\langle p,C^np\rangle/\langle p,p\rangle\) and expand

\[
\mu=\frac1s\left(1-\frac{c_1}s+\frac{c_2}{s^2}-\frac{c_3}{s^3}+\dots\right).
\]

Inverting with \(1/(1-x)=1+x+x^2+x^3+\dots\) and collecting powers of \(1/s\) gives

\[
M=c_1-\frac{c_2-c_1^2}{s}+\frac{\kappa_3}{s^2}-\dots,\qquad \kappa_3=c_3-2c_1c_2+c_1^3 .
\]

With \(s=-i\nu\) the second term is imaginary, and

\[
\mathrm{Re}\,M=c_1-\frac{\kappa_3}{\nu^2}+\dots
\]

Here \(c_1=M_F\) is of order \(\alpha\), while the correction is of order \(\alpha^3/\nu^2\). At fixed \(\nu\) it vanishes relative to \(c_1\) as \(\alpha\to0\). At fixed \(\alpha\) it diverges as \(\nu\to0\). Dropping it and then setting \(\nu=0\) keeps the common drift at times when collisions have already destroyed it.

## Contribution 3: the crossover

The controlling frequency is not the slow rate \(2\alpha N\). Take \(\nu\gg2\alpha N\), so that slow electrons respond inertially, \(\phi_0\simeq p/s\). The term that feeds the fast electrons from \(\phi_0\) is \(\Gamma_e(2r/3)\phi_0\simeq(2\varepsilon/3)(\Gamma_e/s)\,p'\). For \(\nu\) comparable with \(\Gamma_e\) or larger, it is smaller than \(p'\) by at least a factor of order \(\varepsilon\), and the equation for fast electrons becomes \((s+\Gamma_e)\phi_1\simeq p'\). Multiplying the Boltzmann equation by \(p\) and averaging gives \(M=\langle p,C\phi\rangle/\langle p,\phi\rangle\), with \(\langle p,\phi\rangle\simeq\langle p,p\rangle/s\). Each fast electron therefore contributes its FHIP drag times

\[
\mathrm{Re}\,\frac{s}{s+\Gamma_e}=\frac{\nu^2}{\nu^2+\Gamma_e^2}.
\]

Just above threshold the emission rate is \(\Gamma_e\simeq\sqrt2\,\alpha p=2\alpha\sqrt\varepsilon\). The drag is weighted by \(\sqrt\varepsilon\,e^{-\beta\varepsilon}\). With \(x=\beta\varepsilon\) and \(y=\nu\sqrt\beta/(2\alpha)\), the fraction of the extra drag that is present is, to leading order at large \(\beta\) and fixed \(y\),

\[
h(y)=\frac2{\sqrt\pi}\int_0^\infty\frac{\sqrt x\,e^{-x}y^2}{x+y^2}dx .
\]

Split \(\sqrt x/(x+y^2)=x^{-1/2}-y^2x^{-1/2}/(x+y^2)\). The first piece integrates to \(\sqrt\pi\). In the second, write \(1/(x+y^2)=\int_0^\infty e^{-t(x+y^2)}dt\) and do the \(x\) integral first:

\[
\int_0^\infty\frac{e^{-x}dx}{\sqrt x\,(x+y^2)}=\sqrt\pi\int_0^\infty\frac{e^{-ty^2}dt}{\sqrt{1+t}}=\frac\pi y\,e^{y^2}\mathrm{erfc}\,y .
\]

Hence

\[
\frac{\mathrm{Re}\,M-M_B}{M_F-M_B}\simeq h(y)=2y^2\left[1-\sqrt\pi\,y\,e^{y^2}\mathrm{erfc}\,y\right].\tag{6}
\]

For small \(y\), \(h\simeq2y^2\); for large \(y\), \(h\simeq1-3/(2y^2)\). The FHIP dc value is thus a physical resistance in the window

\[
2\alpha\omega\sqrt{\frac{kT}{\hbar\omega}}\ll\nu\ll\frac{kT}\hbar ,
\]

which exists only if \(2\alpha\ll\sqrt{kT/\hbar\omega}\). Above it, the field quantum itself alters (1).

A second route to the FHIP value is open at zero frequency. Suppose electrons also collide with one another at a rate \(\kappa\) that relaxes \(\phi\) towards a common drift and conserves total momentum. As \(\kappa\to\infty\), \(\phi\) is forced to be \(ap\). These collisions drop out of the momentum balance, which reads \(a\langle p,Cp\rangle=\langle p,p\rangle\), so the dc resistance is \(M_F\). Numerically, at \(\beta=8\), the dc resistance rises from \(0.148M_F\) at \(\kappa=0\) to \(0.999M_F\) at \(\kappa=1000\,\alpha\omega\).

## The example in numbers

The inputs are rough GaAs-like values: mass \(0.067\,m_e\), phonon energy 36 meV, \(\varepsilon_\infty=10.9\), \(\varepsilon_s=12.9\), \(T=77\) K. They give \(\alpha=0.072\), \(\beta=5.43\) and \(N=4.4\times10^{-3}\). The leading Boltzmann value \(e/(2\alpha Nm\omega)\) is \(7.6\times10^5\) cm²/Vs; the full solution gives \(8.9\times10^5\). The simple factor is \(1.5/5.43=0.28\), the two-term form (4) gives \(0.28(1-0.42)=0.16\), and the full ratio is 0.21. This temperature is too high for the series to be accurate.

The emission rate \(2\alpha\omega\sqrt{kT/\hbar\omega}\) is \(3.4\times10^{12}\) s⁻¹ and \(kT/\hbar\) is \(1.0\times10^{13}\) s⁻¹, only three times larger. The table gives \(\mathrm{Re}\,M\) relative to its Boltzmann dc value.

| \(\nu/2\pi\) (THz) | Boltzmann | golden rule (1) |
|---|---|---|
| 0.009 | 1.01 | 4.78 |
| 0.087 | 1.20 | 4.78 |
| 0.87 | 3.91 | 4.96 |
| 2.6 | 4.65 | 6.54 |

The Boltzmann column has not reached 4.78 before the golden-rule column leaves it, so no clean FHIP plateau exists here.

In real GaAs at this temperature, optical phonons are not the only important scatterers. Standard formulas for elastic scattering, with a rough deformation potential of 7 eV, elastic constant \(1.4\times10^{11}\) Pa and squared piezoelectric coupling 0.003, give mobilities of \(1.2\times10^6\) (acoustic) and \(7\times10^5\) cm²/Vs (unscreened piezoelectric). The Brooks–Herring formula with \(10^{13}\) cm⁻³ ionized impurities, a very pure sample, gives \(1.4\times10^7\). Adding inverse mobilities, itself a rough rule, lowers the Boltzmann total to about \(3\times10^5\) cm²/Vs, a threefold change. The same rule applied to the FHIP value gives \(1.3\times10^5\) cm²/Vs, so the contrast shrinks from a factor 4.8 to about 2.2, while a deformation potential of 13 eV instead of 7 eV alone moves the Boltzmann total to \(1.8\times10^5\). A measured dc mobility at 77 K therefore tests the factor discussed here only as well as these other mechanisms are known. At the same electron density, a Coulomb-collision estimate for electrons at the phonon energy gives a rate of order \(10^9\) s⁻¹, far below their emission rate, so electron–electron collisions do not restore the common drift. The broadening \(\hbar\Gamma_e\) is a third of \(kT\), which blurs the emission threshold; the leading dc result (3) does not contain \(\Gamma_e\). Linear response also requires fields well below about 15 V/cm, where the drift speed \(\mu_BE\) would equal \(\sqrt{kT/m}\), and weak enough for other processes to keep the energy distribution thermal. With dispersionless optical phonons alone, even a very weak steady field would in time distort that distribution and lower the Boltzmann mobility of this example by about 8 %.

Numbers in the example were calculated in double precision.
